# End stress in a long interconnect under alternating current: verification in Python

```python
"""
Result under test: a long line with one blocked end, carrying a sinusoidal
current, has periodic end stress of amplitude G*sqrt(kappa/omega), lagging
the current by 45 degrees after the start-up transient.
G: peak stress gradient that balances the electron wind (Pa/m).
kappa = D*B*Omega/(kB*T): stress diffusivity (m2/s).
D: atomic diffusivity; B: effective modulus; Omega: atomic volume.
Tension is positive. Positive wind force drives atoms away from x = 0.
The simulation evolves atom content and does not use G or kappa.
All calculations use SI units; material inputs are rough typical values.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# Rough copper-interconnect inputs
temperature = 573.0
diffusivity = 4e-17
modulus = 28e9
atomic_volume = 1.18e-29
effective_charge = 1.0
resistivity = 4e-8
current_density = 1e10
period = 10 * 3600.0
line_length = 100e-6
line_width, line_height = 100e-9, 200e-9
void_stress = 40e6
activation_energy = 0.9 * e
use_temperature = 378.0
insulator_conductivity = 0.3
heat_sink_distance = 1e-6
expansion_mismatch = 14e-6

omega = 2 * np.pi / period
wind_force = effective_charge * e * resistivity * current_density
G = wind_force / atomic_volume
kappa = diffusivity * modulus * atomic_volume / (k * temperature)
scale_length = np.sqrt(kappa / omega)
depth = np.sqrt(2) * scale_length
amplitude = G * scale_length


def simulate(force, duration, steps, length, nodes, D=diffusivity,
             stress_sensitive=False):
    """Conservative Crank-Nicolson evolution of relative atom excess."""
    h, dt = length / (nodes - 1), duration / steps
    volume = np.full(nodes, h)
    volume[[0, -1]] = h / 2
    excess = np.zeros(nodes)
    previous = excess.copy()
    history = np.zeros((steps + 1, nodes))
    matrix = np.zeros((3, nodes))
    for n in range(steps):
        middle = 1.5 * excess - 0.5 * previous
        face_stress = -modulus * (middle[1:] + middle[:-1]) / 2
        factor = (np.exp(atomic_volume * face_stress / (k * temperature))
                  if stress_sensitive else np.ones(nodes - 1))
        mobility = D * factor / (k * temperature)
        coupling = mobility * atomic_volume * modulus / h
        # Doubling the force here supplies one full step of midpoint drive.
        flux = (-coupling * np.diff(excess)
                + 2 * mobility * force((n + 0.5) * dt))
        closed_flux = np.concatenate(([0.0], flux, [0.0]))
        right_side = excess - dt / 2 * np.diff(closed_flux) / volume
        off = dt / 2 * coupling
        padded = np.concatenate(([0.0], off, [0.0]))
        matrix[0, 1:] = -off / volume[:-1]
        matrix[1] = 1 + (padded[1:] + padded[:-1]) / volume
        matrix[2, :-1] = -off / volume[1:]
        previous = excess
        excess = solve_banded((1, 1), matrix, right_side)
        history[n + 1] = -modulus * excess
    return np.linspace(0, duration, steps + 1), history


def harmonic_run(frequency=omega, D=diffusivity, length=20 * scale_length,
                 nodes=401, cycles=8, stress_sensitive=False):
    """Return first-harmonic complex amplitude and mean in last cycle."""
    per_cycle = 400
    times, stress = simulate(
        lambda t: wind_force * np.cos(frequency * t),
        cycles * 2 * np.pi / frequency, cycles * per_cycle,
        length, nodes, D, stress_sensitive)
    last_t, last_s = times[-per_cycle:], stress[-per_cycle:]
    phase = np.exp(-1j * frequency * last_t)[:, None]
    return 2 * np.mean(last_s * phase, axis=0), np.mean(last_s, axis=0)


# Periodic amplitude, lag and depth profile
wave, _ = harmonic_run()
simulated_amplitude = abs(wave[0])
simulated_lag = -np.degrees(np.angle(wave[0]))
assert abs(simulated_amplitude / amplitude - 1) < 3e-3
assert abs(simulated_lag - 45) < 0.3
x = np.linspace(0, 20 * scale_length, 401)
q = np.sqrt(1j * omega / kappa)
near_end = x < 5 * scale_length
assert np.max(abs(wave - G / q * np.exp(-q * x))[near_end]) < 4e-3 * amplitude
coarse, _ = harmonic_run(nodes=201)
grid_shift = abs(abs(coarse[0]) / simulated_amplitude - 1)
assert grid_shift < 5e-3

# Scaling with frequency and atomic diffusivity
fast, _ = harmonic_run(frequency=4 * omega)
mobile, _ = harmonic_run(D=4 * diffusivity)
frequency_ratio = abs(fast[0]) / simulated_amplitude
diffusivity_ratio = abs(mobile[0]) / simulated_amplitude
assert abs(frequency_ratio - 0.5) < 4e-3
assert abs(diffusivity_ratio - 2) < 0.015

# Finite-length response and a length sufficient for one-percent accuracy
short_length = 2 * scale_length
short, _ = harmonic_run(length=short_length, nodes=41)
short_formula = G * np.tanh(q * short_length / 2) / q
assert abs(short[0] - short_formula) < 4e-3 * abs(short_formula)
minimum_length = depth * np.log(200)
lengths = np.linspace(minimum_length, 40 * depth, 2000)
assert np.max(abs(abs(np.tanh(q * lengths / 2)) - 1)) < 0.01


def memory_stress(angle):
    """End stress/amplitude after a sine start, from the memory integral."""
    value = quad(lambda v: np.sin(angle - v * v), 0, np.sqrt(angle),
                 limit=500, epsabs=1e-10, epsrel=1e-10)[0]
    return 2 * value / np.sqrt(np.pi)


# Start-up from an unstressed line
times, startup = simulate(lambda t: wind_force * np.sin(omega * t),
                          2 * period, 800, 20 * scale_length, 401)
for n in range(20, 801, 20):
    expected = amplitude * memory_stress(omega * times[n])
    assert abs(startup[n, 0] - expected) < 3e-3 * amplitude
for cycles in (1, 3, 10, 20):
    angle = 2 * np.pi * cycles
    remainder = memory_stress(angle) - np.sin(angle - np.pi / 4)
    bound = 1 / np.sqrt(np.pi * angle)
    assert 0 < remainder < bound
assert abs(remainder / bound - 1) < 1e-3
peak_search = minimize_scalar(lambda a: -memory_stress(a),
                              bounds=(1, 4), method="bounded")
first_peak = -peak_search.fun * amplitude
assert first_peak > amplitude
assert abs(np.max(startup[:400, 0]) / first_peak - 1) < 3e-3
remainder_ten = (memory_stress(20 * np.pi)
                 - np.sin(20 * np.pi - np.pi / 4))

# Constant-current growth and short-line saturation
void_time = np.pi / kappa * (void_stress / (2 * G)) ** 2
_, constant = simulate(lambda t: wind_force, void_time, 1600,
                       20 * scale_length, 401)
assert abs(constant[-1, 0] / void_stress - 1) < 5e-3
_, saturated = simulate(lambda t: wind_force, 10 / omega, 1000,
                        short_length, 41)
assert abs(saturated[-1, 0] / (G * short_length / 2) - 1) < 1e-3

# Mean shift caused by stress-dependent diffusivity
nonlinear, mean = harmonic_run(cycles=12, stress_sensitive=True)
sensitivity = atomic_volume * amplitude / (k * temperature)
mean_formula = -sensitivity * amplitude / 4
mean_simulated = (mean[0] + mean[-1]) / 2 - mean[len(mean) // 2]
assert abs(mean_simulated / mean_formula - 1) < 0.04
harmonic_change = abs(nonlinear[0]) / simulated_amplitude - 1

# Estimates of neglected effects
heat_per_length = (current_density**2 * resistivity
                   * line_width * line_height)
equivalent_radius = np.sqrt(line_width * line_height / np.pi)
heating = (heat_per_length * np.arccosh(heat_sink_distance / equivalent_radius)
           / (2 * np.pi * insulator_conductivity))
heating_change = 0.5 * heating * (
    activation_energy / (k * temperature**2) - 1 / temperature)
thermal_stress = 3 * modulus * expansion_mismatch * heating
bias_stress = 0.01 * G * line_length / 2
height_frequency = kappa / (np.pi * line_height**2)
use_diffusivity = diffusivity * np.exp(
    -activation_energy / k * (1 / use_temperature - 1 / temperature))
use_kappa = (use_diffusivity * modulus * atomic_volume
             / (k * use_temperature))
use_amplitude = G * np.sqrt(use_kappa / omega)
use_depth = np.sqrt(2 * use_kappa / omega)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Test temperature", temperature, "K")
show("Atomic diffusivity, rough", diffusivity * 1e4, "cm2/s")
show("Effective modulus, rough", modulus / 1e9, "GPa")
show("Atomic volume, rough", atomic_volume * 1e27, "nm3")
show("Effective charge magnitude, rough", effective_charge)
show("Resistivity, rough", resistivity * 1e8, "microohm cm")
show("Peak current density", current_density / 1e10, "MA/cm2")
show("Current period", period / 3600, "h")
show("Line length", line_length * 1e6, "um")
show("Line width", line_width * 1e9, "nm")
show("Line height", line_height * 1e9, "nm")
show("Angular frequency", omega, "rad/s")
show("Peak wind force per atom", wind_force / e * 1e-6, "eV/um")
show("Wind-balancing gradient G", G / 1e12, "MPa/um")
show("Stress diffusivity kappa", kappa * 1e12, "um2/s")
show("Length sqrt(kappa/omega)", scale_length * 1e6, "um")
show("Penetration depth delta", depth * 1e6, "um")
show("End-stress amplitude, formula", amplitude / 1e6, "MPa")
show("Same amplitude, converted", amplitude / 1e9, "GPa")
show("End-stress amplitude, simulation", simulated_amplitude / 1e6, "MPa")
show("Stress lag, simulation", simulated_lag, "degrees")
show("Amplitude shift on coarser grid", 100 * grid_shift, "%", 2)
show("Amplitude ratio at four times frequency", frequency_ratio)
show("Amplitude ratio at four times diffusivity", diffusivity_ratio)
show("Length for amplitude within 1%", minimum_length * 1e6, "um")
show("Line length / penetration depth", line_length / depth)
show("First peak after sine start", first_peak / 1e6, "MPa")
show("First peak / periodic amplitude", first_peak / amplitude)
show("Transient after 10 cycles / amplitude, semi-infinite line", 100 * remainder_ten, "%", 3)
show("Void-opening stress, rough", void_stress / 1e6, "MPa")
show("Constant-current time to that stress", void_time / 3600, "h")
show("Omega*stress/(kB*T) at amplitude", sensitivity, "", 3)
show("Nonlinear mean shift, formula", mean_formula / 1e6, "MPa", 3)
show("Nonlinear mean shift, simulation", mean_simulated / 1e6, "MPa", 3)
show("Nonlinear change of first harmonic", 100 * harmonic_change, "%", 2)
show("Insulator conductivity, rough", insulator_conductivity, "W/(m K)")
show("Distance to heat sink, rough", heat_sink_distance * 1e6, "um")
show("Peak Joule heating", heating, "K", 3)
show("Amplitude change if heating persists", 100 * heating_change, "%", 2)
show("Expansion mismatch, rough", expansion_mismatch * 1e6, "ppm/K")
show("Peak thermal-stress magnitude", thermal_stress / 1e6, "MPa", 2)
show("Final end stress from 1% dc bias", bias_stress / 1e6, "MPa", 3)
show("Amplitude if D is 3 times smaller", amplitude / np.sqrt(3) / 1e6, "MPa")
show("Amplitude if D is 3 times larger", amplitude * np.sqrt(3) / 1e6, "MPa")
show("Line height / penetration depth", line_height / depth, "", 3)
show("Frequency where depth equals height", height_frequency * 1e3, "mHz", 3)
show("Activation energy, rough", activation_energy / e, "eV")
show("Temperature of use", use_temperature, "K")
show("Penetration depth at use temperature", use_depth * 1e9, "nm", 3)
show("Extrapolated amplitude at use temperature", use_amplitude / 1e6, "MPa", 3)
print("success")
```

Printed output:

```
Test temperature: 573 K
Atomic diffusivity, rough: 4e-13 cm2/s
Effective modulus, rough: 28 GPa
Atomic volume, rough: 0.0118 nm3
Effective charge magnitude, rough: 1
Resistivity, rough: 4 microohm cm
Peak current density: 1 MA/cm2
Current period: 10 h
Line length: 100 um
Line width: 100 nm
Line height: 200 nm
Angular frequency: 0.0001745 rad/s
Peak wind force per atom: 0.0004 eV/um
Wind-balancing gradient G: 5.431 MPa/um
Stress diffusivity kappa: 0.001671 um2/s
Length sqrt(kappa/omega): 3.094 um
Penetration depth delta: 4.375 um
End-stress amplitude, formula: 16.8 MPa
Same amplitude, converted: 0.0168 GPa
End-stress amplitude, simulation: 16.8 MPa
Stress lag, simulation: 45.01 degrees
Amplitude shift on coarser grid: 0.00015 %
Amplitude ratio at four times frequency: 0.5
Amplitude ratio at four times diffusivity: 1.998
Length for amplitude within 1%: 23.18 um
Line length / penetration depth: 22.86
First peak after sine start: 22.55 MPa
First peak / periodic amplitude: 1.342
Transient after 10 cycles / amplitude, semi-infinite line: 7.12 %
Void-opening stress, rough: 40 MPa
Constant-current time to that stress: 7.084 h
Omega*stress/(kB*T) at amplitude: 0.0251
Nonlinear mean shift, formula: -0.105 MPa
Nonlinear mean shift, simulation: -0.105 MPa
Nonlinear change of first harmonic: -0.0034 %
Insulator conductivity, rough: 0.3 W/(m K)
Distance to heat sink, rough: 1 um
Peak Joule heating: 0.137 K
Amplitude change if heating persists: 0.21 %
Expansion mismatch, rough: 14 ppm/K
Peak thermal-stress magnitude: 0.16 MPa
Final end stress from 1% dc bias: 2.72 MPa
Amplitude if D is 3 times smaller: 9.701 MPa
Amplitude if D is 3 times larger: 29.1 MPa
Line height / penetration depth: 0.0457
Frequency where depth equals height: 13.3 mHz
Activation energy, rough: 0.9 eV
Temperature of use: 378 K
Penetration depth at use temperature: 48.9 nm
Extrapolated amplitude at use temperature: 0.188 MPa
success
```
